# Partial-wave convergence of the helium wave function and its energy: verification in Python

```python
"""
Partial-wave decay of the helium ground-state wave function.

Result under test (atomic units, lam = l + 1/2):
  N_l = squared norm of the P_l(cos theta) part of psi -> C_N / lam**6
  C_N = 5 pi^2 int r^7 psi(r,r,0)^2 dr
  sum of N_l over l > L                                -> C_N / (5 (L+1)^5)
  kinetic energy T_l of the same part                  -> C_E / lam**4
  C_E = 6 pi^2 int r^5 psi(r,r,0)^2 dr
  energy error of psi truncated at l <= L              -> C_E / (3 (L+1)^3)

psi is a Hylleraas function: sum of c s^i t^(2j) u^k exp(-alpha s), with
s = r1 + r2, t = r1 - r2, u = r12. Near u = 0 it behaves as a(r) + b(r) u;
the exact eigenfunction has b = a/2. The norm and kinetic
tails of any such function are set by b, so their sharp tests use b, and b
is compared with a/2 separately. The leading energy error of such a function
has 4 b (a - b) in place of psi(r,r,0)^2 in C_E; the energy errors below are
set against the kinetic-tail law, which has 4 b^2 there.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import simpson
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
Z, ALPHA, ORDER, LMAX = 2.0, 2.0, 7, 40
PI2 = np.pi**2


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def hylleraas(order):
    """Variational problem; the quadrature is exact for these integrands."""
    powers = [(i, j, k) for i in range(order + 1)
              for j in range(order // 2 + 1) for k in range(order + 1)
              if i + 2 * j + k <= order]
    y, wy = np.polynomial.laguerre.laggauss(20)
    x, wx = unit_gauss(16)
    yy, aa, bb = (g.ravel() for g in np.meshgrid(y, x, x, indexing="ij"))
    w = np.einsum("i,j,k->ijk", wy, wx, wx).ravel()
    s = yy / (2 * ALPHA)
    u = s * aa
    t = u * bb
    vol = 2 * PI2 * w / (2 * ALPHA) * s * u * u * (s**2 - t**2)
    phi = np.array([s**i * t**(2 * j) * u**k for i, j, k in powers]).T
    pw = np.array(powers)
    ds = phi * (pw[:, 0] / s[:, None] - ALPHA)
    dt = phi * (2 * pw[:, 1] / t[:, None])
    du = phi * (pw[:, 2] / u[:, None])
    # orthogonalize first, to keep the eigenproblem well conditioned
    rinv = np.linalg.inv(np.linalg.qr(np.sqrt(vol)[:, None] * phi, mode="r"))
    phi, ds, dt, du = (m @ rinv for m in (phi, ds, dt, du))

    def mat(left, right, factor):
        return left.T @ ((vol * factor)[:, None] * right)

    one = np.ones_like(s)
    mix = ((s * (u**2 - t**2))[:, None] * ds
           + (t * (s**2 - u**2))[:, None] * dt)
    cross = mat(du, mix, 1 / (u * (s**2 - t**2)))
    kin = (mat(ds, ds, one) + mat(dt, dt, one) + mat(du, du, one)
           + cross + cross.T)
    nuc = mat(phi, phi, -4 * Z * s / (s**2 - t**2))
    rep = mat(phi, phi, 1 / u)
    ovl = mat(phi, phi, one)
    sym = [0.5 * (m + m.T) for m in (kin, nuc, rep, ovl)]
    kin, nuc, rep, ovl = sym
    energies, vecs = eigh(kin + nuc + rep, ovl)
    return powers, rinv @ vecs[:, 0], energies, vecs, kin, nuc, ovl


powers, coef, energies, vecs, kin, nuc, ovl = hylleraas(ORDER)
energy = energies[0]
energy_small = hylleraas(ORDER - 1)[2][0]
kinetic = vecs[:, 0] @ kin @ vecs[:, 0]
virial = -(energy - kinetic) / kinetic
assert 0 <= energy_small - energy < 1e-5
assert abs(virial - 2) < 1e-3

# Operator bound: T/2 + V_nuc >= -2 Z^2, hence H-E >= theta T off psi
half_low = eigh(0.5 * kin + nuc, ovl, eigvals_only=True)[0]
assert -2 * Z**2 - 1e-7 < half_low < -2 * Z**2 + 0.1
gap = energies[1] - energy
theta = gap / (2 * (gap + 2 * Z**2 + energy))
exc = vecs[:, 1:]
ratio_low = eigh(np.diag(energies[1:] - energy), exc.T @ kin @ exc,
                 eigvals_only=True)[0]
assert ratio_low >= theta > 0

# Grid: r = larger radius, q = ratio of radii, u = r (1 + q z), -1 < z < 1
qn, wq = unit_gauss(80)
yn, wy = np.polynomial.laguerre.laggauss(20)
zn, wz = np.polynomial.legendre.leggauss(90)
q = qn[:, None] * np.ones_like(yn)
r = yn / (2 * ALPHA * (1 + q))
vol2 = 16 * PI2 * wq[:, None] * wy / (2 * ALPHA * (1 + q)) * r**5 * q**2
q3, r3 = q[:, :, None], r[:, :, None]
stretch = 1 + q3 * zn
u3 = r3 * stretch
cosine = q3 / 2 - zn - q3 * zn**2 / 2
s2, t2 = r * (1 + q), r * (1 - q)


def legendre_sequence(lmax):
    prev, cur = np.zeros_like(cosine), np.ones_like(cosine)
    for l in range(lmax + 1):
        yield l, cur
        prev, cur = cur, ((2 * l + 1) * cosine * cur - l * prev) / (l + 1)


def project(func, l, leg):
    return (l + 0.5) * np.sum(wz * stretch * func * leg, axis=2)


# psi and its derivatives on the grid; exp(-alpha s) sits in the weights
psi, psi_s, psi_t, psi_u = (np.zeros_like(u3) for _ in range(4))
for k in range(ORDER + 1):
    amp, amp_s, amp_t = (np.zeros_like(r) for _ in range(3))
    for (i, j, kk), c in zip(powers, coef):
        if kk == k:
            term = c * s2**i * t2**(2 * j)
            amp += term
            amp_s += term * (i / s2 - ALPHA)
            amp_t += term * 2 * j / t2
    uk = u3**k
    psi += amp[:, :, None] * uk
    psi_s += amp_s[:, :, None] * uk
    psi_t += amp_t[:, :, None] * uk
    if k:
        psi_u += k * amp[:, :, None] * u3**(k - 1)
grad1 = psi_s + psi_t + psi_u * (1 - q3 * cosine) / stretch
grad2 = psi_s - psi_t + psi_u * (q3 - cosine) / stretch

ls = np.arange(LMAX + 1)
lam = ls + 0.5
norm_l, kin_l, nuc_l, rep_sum = (np.zeros(LMAX + 1) for _ in range(4))
cubic_l, odd_l = np.zeros(LMAX + 1), np.zeros(LMAX + 1)
partial_sum = np.zeros_like(psi)
r12_error = 0.0
for l, leg in legendre_sequence(LMAX):
    f = project(psi, l, leg)
    g1, g2 = project(grad1, l, leg), project(grad2, l, leg)
    inv2 = 1 / r**2 + 1 / (r * q)**2
    wl = vol2 / lam[l]
    norm_l[l] = np.sum(wl * f**2)
    kin_l[l] = np.sum(wl * 0.5 * (g1**2 + g2**2 + l * (l + 1) * f**2 * inv2))
    nuc_l[l] = -Z * np.sum(wl * f**2 * (1 / r + 1 / (r * q)))
    partial_sum += f[:, :, None] * leg
    rep_sum[l] = np.sum(vol2 / r * np.sum(wz * partial_sum**2, axis=2))
    # contrast functions: u^3 exp(-alpha s) and t u exp(-alpha s)
    cubic_l[l] = np.sum(wl * project(u3**3, l, leg)**2)
    odd_l[l] = np.sum(wl * project(t2[:, :, None] * u3, l, leg)**2)
    # closed expansion coefficient of r12 itself, in units of r
    closed = q**(l + 2) / (2 * l + 3) - q**l / (2 * l - 1)
    r12_error = max(r12_error, np.max(abs(project(stretch, l, leg) - closed)))
assert r12_error < 1e-11

# Scaled integrals over v = ln(r1/r2) for the r12 coefficient with R = 1
lt = 60.5
v = np.linspace(0, 0.6, 60001)
fv = 0.5 * (np.exp(-(lt + 1) * v) / (lt + 1) - np.exp(-(lt - 1) * v) / (lt - 1))
dfv = np.gradient(fv, v, edge_order=2)
int_norm = 2 * lt**5 * simpson(fv**2, x=v)
int_kin = 2 * lt**3 * simpson(dfv**2 + lt**2 * fv**2, x=v)
assert abs(int_norm / 2.5 - 1) < 0.005
assert abs(int_kin / 3.0 - 1) < 0.005

# Coalescence moments: a = psi(r,r,0), b = its linear coefficient in r12
rc = yn / (4 * ALPHA)
wc = wy / (4 * ALPHA)
a_r = sum(c * (2 * rc)**i for (i, j, k), c in zip(powers, coef)
          if j == 0 and k == 0)
b_r = sum(c * (2 * rc)**i for (i, j, k), c in zip(powers, coef)
          if j == 0 and k == 1)
m7, m5 = np.sum(wc * rc**7 * a_r**2), np.sum(wc * rc**5 * a_r**2)
cn_cusp, ce_cusp = 5 * PI2 * m7, 6 * PI2 * m5
cn = 20 * PI2 * np.sum(wc * rc**7 * b_r**2)
ce = 24 * PI2 * np.sum(wc * rc**5 * b_r**2)
assert abs(cn / cn_cusp - 1) < 0.05
assert abs(ce / ce_cusp - 1) < 0.05


def slope(values, lo, hi):
    return np.log(values[hi] / values[lo]) / np.log(lam[hi] / lam[lo])


# Decay of single partial waves
sl_norm, sl_kin = slope(norm_l, 20, 40), slope(kin_l, 20, 40)
sl_cubic, sl_odd = slope(cubic_l, 20, 40), slope(odd_l, 20, 40)
assert abs(norm_l[40] * lam[40]**6 / cn - 1) < 0.02
assert abs(kin_l[40] * lam[40]**4 / ce - 1) < 0.03
assert abs(sl_norm + 6) < 0.05 and abs(sl_kin + 4) < 0.05
assert abs(sl_cubic + 10) < 0.3 and abs(sl_odd + 8) < 0.3

# Truncation errors; total norm and kinetic energy come from the s,t,u grid
tail = 1 - np.cumsum(norm_l)
kin_tail = kinetic - np.cumsum(kin_l)
e_proj = (np.cumsum(kin_l + nuc_l) + rep_sum) / np.cumsum(norm_l)
e_err = e_proj - energy
tail_law = cn / (5 * (ls + 1.0)**5)
e_law = ce / (3 * (ls + 1.0)**3)
assert abs(tail[15] / tail_law[15] - 1) < 0.05
assert abs(kin_tail[31] / e_law[31] - 1) < 0.05
assert abs(e_err[31] / e_law[31] - 1) < 0.15
sl_tail = np.log(tail[31] / tail[15]) / np.log(2)
sl_err = np.log(e_err[31] / e_err[15]) / np.log(2)
assert abs(sl_tail + 5) < 0.1 and abs(sl_err + 3) < 0.2

print(f"nuclear charge Z = {Z:.0f}; Hylleraas order {ORDER}, "
      f"{len(powers)} functions")
print(f"exponent alpha = {ALPHA / ANG:.4f} 1/angstrom")
print(f"energy = {energy * EV:.5f} eV = {energy:.7f} hartree")
print(f"energy gain from order {ORDER-1} to {ORDER} = "
      f"{(energy_small - energy) * EV:.2e} eV")
print(f"virial ratio -V/T = {virial:.7f}")
print(f"largest error of closed r12 coefficient, l<=40 = {r12_error:.1e}")
print(f"scaled norm integral at l=60 (limit 5/2) = {int_norm:.5f}")
print(f"scaled kinetic integral at l=60 (limit 3) = {int_kin:.5f}")
print(f"moment int r^7 psi(r,r,0)^2 dr = {m7 * ANG**2:.4e} angstrom^2")
print(f"moment int r^5 psi(r,r,0)^2 dr = {m5:.4e} (dimensionless)")
print(f"C_N from exact cusp condition = {cn_cusp:.5f} (dimensionless)")
print(f"C_N from fitted r12 coefficient = {cn:.5f} (dimensionless)")
print(f"C_E from exact cusp condition = {ce_cusp * EV:.4f} eV")
print(f"C_E from fitted r12 coefficient = {ce * EV:.4f} eV")
print("l | N_l | lam^6 N_l | T_l in eV | lam^4 T_l in eV")
for l in (0, 1, 2, 3, 5, 10, 20, 40):
    print(f"{l:2d} | {norm_l[l]:.4e} | {norm_l[l]*lam[l]**6:.5f} | "
          f"{kin_l[l]*EV:.4e} | {kin_l[l]*EV*lam[l]**4:.4f}")
print(f"log slope l=20..40: N_l {sl_norm:.3f}, T_l {sl_kin:.3f}")
print(f"log slope l=20..40, r12^3 function: {sl_cubic:.3f}")
print(f"log slope l=20..40, (r1-r2) r12 function: {sl_odd:.3f}")
print("L | mean-square error | its law | root of it")
for L in (1, 3, 7, 15, 31):
    print(f"{L:2d} | {tail[L]:.3e} | {tail_law[L]:.3e} | "
          f"{np.sqrt(tail[L]):.3e}")
print("L | energy error in eV | kinetic-tail law in eV | kinetic tail in eV")
for L in (1, 3, 7, 15, 31):
    print(f"{L:2d} | {e_err[L]*EV:.3e} | {e_law[L]*EV:.3e} | "
          f"{kin_tail[L]*EV:.3e}")
print(f"log slope in L+1, L=15..31: mean square {sl_tail:.3f}, "
      f"energy {sl_err:.3f}")
print(f"lowest T/2+V_nuc in basis = {half_low*EV:.4f} eV, "
      f"bound {-2*Z**2*EV:.4f} eV")
print(f"lowest (H-E)/T off psi in basis = {ratio_low:.4f}, "
      f"theta from basis gap = {theta:.4f}")
print("done: every assertion held")
```

It prints:

```
nuclear charge Z = 2; Hylleraas order 7, 70 functions
exponent alpha = 3.7795 1/angstrom
energy = -79.01435 eV = -2.9037238 hartree
energy gain from order 6 to 7 = 2.10e-05 eV
virial ratio -V/T = 2.0000016
largest error of closed r12 coefficient, l<=40 = 6.7e-13
scaled norm integral at l=60 (limit 5/2) = 2.50191
scaled kinetic integral at l=60 (limit 3) = 3.00205
moment int r^7 psi(r,r,0)^2 dr = 2.7634e-04 angstrom^2
moment int r^5 psi(r,r,0)^2 dr = 1.2536e-03 (dimensionless)
C_N from exact cusp condition = 0.04870 (dimensionless)
C_N from fitted r12 coefficient = 0.04860 (dimensionless)
C_E from exact cusp condition = 2.0201 eV
C_E from fitted r12 coefficient = 2.0069 eV
l | N_l | lam^6 N_l | T_l in eV | lam^4 T_l in eV
 0 | 9.9585e-01 | 0.01556 | 7.8305e+01 | 4.8941
 1 | 3.9410e-03 | 0.04489 | 6.2483e-01 | 3.1632
 2 | 1.7903e-04 | 0.04371 | 5.9622e-02 | 2.3290
 3 | 2.4584e-05 | 0.04519 | 1.4443e-02 | 2.1674
 5 | 1.6961e-06 | 0.04695 | 2.2695e-03 | 2.0767
10 | 3.5912e-08 | 0.04813 | 1.6680e-04 | 2.0275
20 | 6.5307e-10 | 0.04847 | 1.1394e-05 | 2.0124
40 | 1.1005e-11 | 0.04856 | 7.4645e-07 | 2.0083
log slope l=20..40: N_l -5.997, T_l -4.003
log slope l=20..40, r12^3 function: -10.024
log slope l=20..40, (r1-r2) r12 function: -7.995
L | mean-square error | its law | root of it
 1 | 2.121e-04 | 3.037e-04 | 1.456e-02
 3 | 8.451e-06 | 9.491e-06 | 2.907e-03
 7 | 2.876e-07 | 2.966e-07 | 5.362e-04
15 | 9.196e-09 | 9.269e-09 | 9.590e-05
31 | 2.891e-10 | 2.897e-10 | 1.700e-05
L | energy error in eV | kinetic-tail law in eV | kinetic tail in eV
 1 | 8.796e-02 | 8.362e-02 | 8.458e-02
 3 | 1.101e-02 | 1.045e-02 | 1.052e-02
 7 | 1.356e-03 | 1.307e-03 | 1.310e-03
15 | 1.673e-04 | 1.633e-04 | 1.634e-04
31 | 2.074e-05 | 2.041e-05 | 2.042e-05
log slope in L+1, L=15..31: mean square -4.992, energy -3.012
lowest T/2+V_nuc in basis = -217.6830 eV, bound -217.6911 eV
lowest (H-E)/T off psi in basis = 0.2499, theta from basis gap = 0.0656
done: every assertion held
```
